# Acid-count noise from Poisson photon absorption and random acid yield: test program

```python
# Result under test: if K absorbed photons are Poisson with mean N, and each
# independently yields X acids (mean m, variance v), then the acid count A has
#     Var(A) / mean(A)^2 = (1 + v/m^2) / N .
# A "law" below is an array whose entry n is the probability of the count n.
# The count law is built from its definition by convolution, then compared with
# the formula. The example is a small column of resist exposed at 13.5 nm.
# Blur, generator saturation and dose drift are sized as neglected effects.
import numpy as np
from scipy import constants, stats
from scipy.special import ndtr, erf


def poisson_law(mean):
    top = int(mean + 20 * np.sqrt(mean) + 30)
    return stats.poisson.pmf(np.arange(top), mean)


def acid_count_law(number_law, yield_law):
    """Sum over k of P(K=k) times the k-fold convolution of the yield law."""
    total = np.zeros((len(number_law) - 1) * (len(yield_law) - 1) + 1)
    k_fold = np.array([1.0])
    for weight in number_law:
        total[:len(k_fold)] += weight * k_fold
        k_fold = np.convolve(k_fold, yield_law)
    return total


def mean_and_variance(law):
    n = np.arange(len(law))
    mean = np.sum(n * law)
    return mean, np.sum((n - mean) ** 2 * law)


def relative_variance(law):
    mean, variance = mean_and_variance(law)
    return variance / mean ** 2


def law_by_recursion(rates, top):
    """Count law when groups of j acids arrive as Poisson events, mean rates[j]."""
    law = np.zeros(top + 1)
    law[0] = np.exp(-np.sum(rates[1:]))
    for n in range(1, top + 1):
        law[n] = sum(j * rates[j] * law[n - j]
                     for j in range(1, min(n, len(rates) - 1) + 1)) / n
    return law


# ---- example inputs ----
wavelength_nm = 13.5
dose_mj_cm2 = 10.0
absorption_per_nm = 0.005
thickness_nm = 40.0
side_nm = 10.0
site_density = 0.4            # acid generator molecules per nm^3
blur_nm = 2.0                 # Gaussian width per lateral axis
drift = 0.01                  # relative rms dose variation
yield_law = np.array([0.15, 0.10, 0.15, 0.20, 0.15, 0.10, 0.15])
assert abs(yield_law.sum() - 1) < 1e-12
m, v = mean_and_variance(yield_law)

photon_j = constants.h * constants.c / (wavelength_nm * 1e-9)
photon_ev = photon_j / constants.e
incident_per_nm2 = dose_mj_cm2 * 1e-3 / 1e14 / photon_j
incident = incident_per_nm2 * side_nm ** 2
fraction = 1 - np.exp(-absorption_per_nm * thickness_nm)
N = incident * fraction

# ---- random absorption of a Poisson stream leaves a Poisson number ----
incident_law = poisson_law(incident)
k = np.arange(300)
thinned = stats.binom.pmf(k[:, None], np.arange(len(incident_law))[None, :],
                          fraction) @ incident_law
assert np.max(np.abs(thinned - stats.poisson.pmf(k, N))) < 1e-10

# ---- main formula for several yield laws and photon numbers ----
trial_yields = [np.array([0.0, 1.0]), np.array([0.7, 0.3]),
                np.array([0.5, 0.2, 0.1, 0, 0, 0, 0, 0, 0.2]), yield_law]
worst = 0.0
for trial in trial_yields:
    tm, tv = mean_and_variance(trial)
    for photons in (0.7, 9.0, 60.0, N):
        direct = relative_variance(acid_count_law(poisson_law(photons), trial))
        formula = (1 + tv / tm ** 2) / photons
        worst = max(worst, abs(direct / formula - 1))
        assert direct >= 1 / (photons * tm) * (1 - 1e-9)
assert worst < 1e-8

# ---- a photon number that is not Poisson: general rule holds, result fails ----
binomial_number = stats.binom.pmf(np.arange(41), 40, 0.5)   # mean 20, variance 10
b_law = acid_count_law(binomial_number, yield_law)
b_mean, b_var = mean_and_variance(b_law)
assert abs(b_var / (20 * v + 10 * m ** 2) - 1) < 1e-9
b_direct = b_var / b_mean ** 2
b_poisson_formula = (1 + v / m ** 2) / 20
assert b_direct < 0.8 * b_poisson_formula

# ---- the example column ----
acid_law = acid_count_law(poisson_law(N), yield_law)
acid_mean, acid_var = mean_and_variance(acid_law)
rel_var = acid_var / acid_mean ** 2
doubled_yield = np.zeros(2 * len(yield_law) - 1)
doubled_yield[::2] = yield_law
doubled_rel_var = relative_variance(acid_count_law(poisson_law(N), doubled_yield))
assert abs(doubled_rel_var / rel_var - 1) < 1e-9

# ---- rare low-acid columns ----
threshold = int(0.5 * acid_mean)
tail = acid_law[:threshold + 1].sum()
tail_recursion = law_by_recursion(N * yield_law, threshold).sum()
assert abs(tail / tail_recursion - 1) < 1e-8
tail_gauss = ndtr((threshold + 0.5 - acid_mean) / np.sqrt(acid_var))
tail_fixed_yield = stats.poisson.cdf(threshold // 3, N)
tail_poisson_acids = stats.poisson.cdf(threshold, acid_mean)
assert abs(m - 3) < 1e-12
assert tail_poisson_acids < tail_fixed_yield < tail < tail_gauss

# ---- neglected effect: acids of one photon are spread sideways ----
pair = (erf(side_nm / (2 * blur_nm)) - 2 * blur_nm / (side_nm * np.sqrt(np.pi))
        * (1 - np.exp(-side_nm ** 2 / (4 * blur_nm ** 2))))
blur_rel_var = (1 + pair ** 2 * (v + m ** 2 - m) / m) / (N * m)
x = np.linspace(-side_nm / 2 - 8 * blur_nm, side_nm / 2 + 8 * blur_nm, 401)
inside = ndtr((side_nm / 2 - x) / blur_nm) - ndtr((-side_nm / 2 - x) / blur_nm)
inside_2d = np.outer(inside, inside)
cell = (x[1] - x[0]) ** 2
blur_rates = np.zeros(len(yield_law))
for made, chance in enumerate(yield_law):
    for j in range(1, made + 1):
        blur_rates[j] += (chance * N / side_nm ** 2 * cell
                          * stats.binom.pmf(j, made, inside_2d).sum())
blur_law = law_by_recursion(blur_rates, 1200)
assert abs(mean_and_variance(blur_law)[0] / acid_mean - 1) < 1e-6
assert abs(relative_variance(blur_law) / blur_rel_var - 1) < 1e-6
tail_blur = blur_law[:threshold + 1].sum()

rng = np.random.default_rng(12345)
half = side_nm / 2 + 4 * blur_nm
counts = np.zeros(8000)
for trial in range(len(counts)):
    photons = rng.poisson(N / side_nm ** 2 * (2 * half) ** 2)
    made = rng.choice(len(yield_law), size=photons, p=yield_law)
    start = np.repeat(rng.uniform(-half, half, (photons, 2)), made, axis=0)
    place = start + blur_nm * rng.standard_normal(start.shape)
    counts[trial] = np.sum(np.all(np.abs(place) < side_nm / 2, axis=1))
simulated_rel_var = counts.var(ddof=1) / counts.mean() ** 2
# sampling error: about 0.1 % of the mean and 1.6 % of the variance
assert abs(counts.mean() / acid_mean - 1) < 0.006
assert abs(simulated_rel_var / blur_rel_var - 1) < 0.08

# ---- neglected effect: each generator molecule can give only one acid ----
sites = int(round(site_density * side_nm ** 2 * thickness_nm))


def count_generating_function(s):
    return np.exp(N * (np.sum(yield_law * s ** np.arange(len(yield_law))) - 1))


unused = sites * count_generating_function(1 - 1 / sites)
unused_pairs = sites * (sites - 1) * count_generating_function(1 - 2 / sites)
sat_mean = sites - unused
sat_rel_var = (unused_pairs + unused - unused ** 2) / sat_mean ** 2
used = np.arange(sites + 1)
filling = np.zeros(sites + 1)
filling[0] = 1.0
sat_law = np.zeros(sites + 1)
for weight in acid_law:
    sat_law += weight * filling
    following = filling * used / sites
    following[1:] += filling[:-1] * (1 - used[:-1] / sites)
    filling = following
assert abs(mean_and_variance(sat_law)[0] / sat_mean - 1) < 1e-8
assert abs(relative_variance(sat_law) / sat_rel_var - 1) < 1e-6
tail_sat = sat_law[:threshold + 1].sum()

# ---- neglected effect: dose drift, as an equal mix of a high and a low dose ----
high = acid_count_law(poisson_law(N * (1 + drift)), yield_law)
low = acid_count_law(poisson_law(N * (1 - drift)), yield_law)
mixed = 0.5 * high
mixed[:len(low)] += 0.5 * low
drift_added = relative_variance(mixed) - rel_var
assert abs(drift_added / drift ** 2 - 1) < 1e-5

print(f"wavelength: {wavelength_nm} nm; photon energy: {photon_ev:.2f} eV")
print(f"local dose: {dose_mj_cm2} mJ/cm2")
print(f"column side: {side_nm} nm; film thickness: {thickness_nm} nm")
print(f"absorption coefficient: {absorption_per_nm} per nm")
print(f"incident photons per area: {incident_per_nm2:.3f} per nm2")
print(f"incident photons on column: {incident:.1f}")
print(f"absorbed fraction: {fraction:.4f}")
print(f"mean absorbed photons N: {N:.2f}")
print("yield probabilities for 0..6 acids:", yield_law.tolist())
print(f"yield mean m: {m:.3f} acids; variance v: {v:.3f} acids^2")
print(f"v/m^2: {v / m**2:.4f}")
print(f"mean acids: {acid_mean:.1f}; standard deviation: {acid_var**0.5:.2f}")
print(f"photon part 1/N: {1 / N:.6f}")
print(f"yield part v/(m^2 N): {v / m**2 / N:.6f}")
print(f"relative variance, formula: {(1 + v / m**2) / N:.6f}")
print(f"relative variance, convolution: {rel_var:.6f}")
print(f"relative standard deviation: {100 * rel_var**0.5:.2f} %")
print(f"photon noise alone: {100 / N**0.5:.2f} %")
print(f"if acids were Poisson: {100 / acid_mean**0.5:.2f} %")
print(f"effective photon number: {N / (1 + v / m**2):.2f}")
print(f"relative variance, all yields doubled: {doubled_rel_var:.6f}")
print(f"largest relative error of formula in tests: {worst:.1e}")
print(f"binomial K (mean 20, var 10), direct: {b_direct:.5f}")
print(f"binomial K, Poisson formula (wrong): {b_poisson_formula:.5f}")
print(f"low-acid threshold: {threshold} acids")
print(f"P(at or below threshold), full law: {tail:.3e}")
print(f"same, by recursion: {tail_recursion:.3e}")
print(f"same, Gaussian of equal variance: {tail_gauss:.3e}")
print(f"same, fixed yield of 3: {tail_fixed_yield:.3e}")
print(f"same, Poisson acids: {tail_poisson_acids:.3e}")
print(f"expected low columns in 1e9, full law: {1e9 * tail:.1f}")
print(f"expected low columns in 1e9, Gaussian: {1e9 * tail_gauss:.1f}")
print(f"blur width: {blur_nm} nm; pair factor q per axis: {pair:.4f}")
print(f"relative variance with blur: {blur_rel_var:.6f}")
print(f"same, simulated: {simulated_rel_var:.6f}")
print(f"change of relative variance by blur: {100*(blur_rel_var/rel_var-1):.1f} %")
print(f"P(at or below threshold) with blur: {tail_blur:.3e}")
print(f"generator density: {site_density} per nm3; sites S: {sites}")
print(f"mean acids with saturation: {sat_mean:.1f}")
print(f"relative variance with saturation: {sat_rel_var:.6f}")
print(f"change by saturation: {100 * (sat_rel_var / rel_var - 1):.1f} %")
print(f"P(at or below threshold) with saturation: {tail_sat:.3e}")
print(f"random site placement, only if acids scale with S, adds 1/S: {1 / sites:.6f}")
print(f"dose drift: {100 * drift:.1f} % rms; adds: {drift_added:.6f}")
print("done: every assertion held")
```

Output:

```
wavelength: 13.5 nm; photon energy: 91.84 eV
local dose: 10.0 mJ/cm2
column side: 10.0 nm; film thickness: 40.0 nm
absorption coefficient: 0.005 per nm
incident photons per area: 6.796 per nm2
incident photons on column: 679.6
absorbed fraction: 0.1813
mean absorbed photons N: 123.19
yield probabilities for 0..6 acids: [0.15, 0.1, 0.15, 0.2, 0.15, 0.1, 0.15]
yield mean m: 3.000 acids; variance v: 3.800 acids^2
v/m^2: 0.4222
mean acids: 369.6; standard deviation: 39.71
photon part 1/N: 0.008117
yield part v/(m^2 N): 0.003427
relative variance, formula: 0.011545
relative variance, convolution: 0.011545
relative standard deviation: 10.74 %
photon noise alone: 9.01 %
if acids were Poisson: 5.20 %
effective photon number: 86.62
relative variance, all yields doubled: 0.011545
largest relative error of formula in tests: 3.5e-14
binomial K (mean 20, var 10), direct: 0.04611
binomial K, Poisson formula (wrong): 0.07111
low-acid threshold: 184 acids
P(at or below threshold), full law: 9.367e-08
same, by recursion: 9.367e-08
same, Gaussian of equal variance: 1.576e-06
same, fixed yield of 3: 4.064e-10
same, Poisson acids: 7.977e-27
expected low columns in 1e9, full law: 93.7
expected low columns in 1e9, Gaussian: 1575.6
blur width: 2.0 nm; pair factor q per axis: 0.7744
relative variance with blur: 0.008006
same, simulated: 0.008156
change of relative variance by blur: -30.7 %
P(at or below threshold) with blur: 9.278e-11
generator density: 0.4 per nm3; sites S: 1600
mean acids with saturation: 329.7
relative variance with saturation: 0.009393
change by saturation: -18.6 %
P(at or below threshold) with saturation: 7.573e-07
random site placement, only if acids scale with S, adds 1/S: 0.000625
dose drift: 1.0 % rms; adds: 0.000100
done: every assertion held
```
